# Coarsening of Many Circular Islands with Coupled Logarithmic Diffusion Potentials: a program that tests the result

```python
# Coarsening of circular one-layer islands on a terrace.
# Result under test: the reduced adatom density
#   u(r) = u0 + sum_j q_j ln|r - r_j|,  sum_j q_j = 0,
# with edge average exp(Gamma/R_i) on island i, gives dA_i/dt = 2 pi K q_i,
# and total area is conserved, also when islands disappear.
# z: complex centres (nm), R: radii (nm), q: source strengths,
# K: mass-transport coefficient (nm^2/s), Gamma: capillary length (nm).
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.integrate import solve_ivp, quad
from scipy.linalg import null_space

T = 300.0
kT = k_B * T / e_charge
spacing = 0.289
hop_prefactor = 1e13
E_diff, E_form, tension = 0.10, 0.65, 0.75
atom_area = np.sqrt(3) / 2 * spacing**2
D = spacing**2 / 4 * hop_prefactor * np.exp(-E_diff / kT)
coverage_eq = np.exp(-E_form / kT)
K = D * coverage_eq
Gamma = tension * atom_area / kT
R_CUT = 1.0
PATCH = 200.0


def edge_density(R, linear=False):
    return 1 + Gamma / R if linear else np.exp(Gamma / R)


def pair_logs(z, wall=None):
    """ln of centre distances, zero diagonal; images for a no-flux circle."""
    logs = np.log(np.abs(z[:, None] - z) + np.eye(len(z)))
    if wall is not None:
        logs = logs + np.log(np.abs(wall - z[:, None] * z.conj() / wall))
    return logs


def charges(logs, R, g, attach=0.0, total=0.0):
    """Bordered solve; attach is the length D/(attachment speed)."""
    n = len(R)
    M = np.ones((n + 1, n + 1))
    M[:n, :n] = logs
    M[np.arange(n), np.arange(n)] += np.log(R) - attach / R
    M[n, n] = 0.0
    x = np.linalg.solve(M, np.append(g, total))
    return x[:n], x[n]


def share_remnant(logs, y, floor, k, attach=0.0):
    """Remove island k, giving its squared radius to the survivors."""
    keep = np.arange(len(y)) != k
    R = np.sqrt(np.maximum(y[keep], floor**2))
    w, _ = charges(logs[np.ix_(keep, keep)], R, logs[keep, k], attach, 1.0)
    return keep, y[keep] + w * y[k]


def evolve(z, R, stop, rtol=1e-8, use_area=True, wall=None, attach=0.0,
           linear=False, cut=R_CUT):
    alive, t, y = np.arange(len(R)), 0.0, R**2
    floor = 0.5 * cut
    out = dict(times=[], areas=[], states={}, gap=np.inf, removed=0.0)
    while len(alive) > stop:
        logs = pair_logs(z[alive], wall)

        def radius(v):
            r = np.sqrt(np.maximum(v, 0)) if use_area else v
            return np.maximum(r, floor)

        def rate(_, v):
            r = radius(v)
            q, _u0 = charges(logs, r, edge_density(r, linear), attach)
            return 2 * K * q if use_area else K * q / r

        limit = cut**2 if use_area else cut

        def vanish(_, v):
            return v.min() - limit
        vanish.terminal, vanish.direction = True, -1
        start = y if use_area else np.sqrt(y)
        sol = solve_ivp(rate, (t, t + 1e8), start, rtol=rtol, atol=rtol,
                        events=vanish)
        assert sol.status == 1
        r = radius(sol.y)
        dist = np.abs(z[alive][:, None] - z[alive])
        np.fill_diagonal(dist, np.inf)
        gaps = dist[:, :, None] - r[:, None, :] - r[None, :, :]
        out["gap"] = min(out["gap"], gaps.min())
        t = sol.t[-1]
        y = sol.y[:, -1] if use_area else sol.y[:, -1]**2
        k = int(np.argmin(y))
        out["removed"] += np.pi * y[k]
        keep, y = share_remnant(logs, y, floor, k, attach)
        alive = alive[keep]
        out["times"].append(t)
        out["areas"].append(np.pi * y.sum())
        out["states"][len(alive)] = (t, alive.copy(), np.sqrt(y))
    return out


def euler(z, R, t_end, steps):
    """Deliberately crude fixed-step integration of squared radii."""
    alive, y, floor = np.arange(len(R)), R**2, 0.5 * R_CUT
    for _ in range(steps):
        r = np.sqrt(np.maximum(y, floor**2))
        q, _u0 = charges(pair_logs(z[alive]), r, edge_density(r))
        y = y + 2 * K * q * t_end / steps
        while y.min() < R_CUT**2 and len(y) > 1:
            k = int(np.argmin(y))
            keep, y = share_remnant(pair_logs(z[alive]), y, floor, k)
            alive = alive[keep]
    return alive, y


def multipole_charges(z, R, g, order=6, points=24):
    """Edge values imposed pointwise, with induced multipoles."""
    ring = np.exp(2j * np.pi * np.arange(points) / points)
    edge = (z[:, None] + R[:, None] * ring).ravel()
    sep = edge[:, None] - z
    logs = np.log(np.abs(sep))
    cols = [logs[:, :-1] - logs[:, -1:], np.ones((len(edge), 1))]
    for m in range(1, order + 1):
        p = (R / sep)**m
        cols += [p.real, p.imag]
    x = np.linalg.lstsq(np.hstack(cols), np.repeat(g, points), rcond=None)[0]
    q = x[:len(z) - 1]
    return np.append(q, -q.sum())


def hit_fractions(z, R, start, rng, walkers=20000, outer=300.0):
    """First-hit statistics of Brownian walkers, by jumps to free circles."""
    pos = np.full(walkers, start, dtype=complex)
    hits = np.zeros(len(z))
    while pos.size:
        far = np.abs(pos) > outer
        a = outer / pos[far].conj()
        turn = np.exp(2j * np.pi * rng.random(a.size))
        pos[far] = outer * (turn + a) / (1 + a.conj() * turn)
        gap = np.abs(pos[:, None] - z) - R
        near, dist = gap.argmin(axis=1), gap.min(axis=1)
        done = dist < 0.01
        hits += np.bincount(near[done], minlength=len(z))
        pos, dist = pos[~done], dist[~done]
        pos = pos + dist * np.exp(2j * np.pi * rng.random(pos.size))
    return hits / walkers


def neutral_top_eigenvalue(z, R):
    G = pair_logs(z) + np.diag(np.log(R))
    P = null_space(np.ones((1, len(R))))
    return np.linalg.eigvalsh(P.T @ G @ P).max()


# Three islands: edge averages and inflow by quadrature of the field.
z3 = np.array([0, 40, 100], dtype=complex)
R3 = np.array([6.0, 8.0, 10.0])
g3 = edge_density(R3)
q3, u03 = charges(pair_logs(z3), R3, g3)
ring = np.exp(2j * np.pi * (np.arange(400) + 0.5) / 400)


def field3(p):
    return u03 + np.log(np.abs(p[:, None] - z3)) @ q3


for i in range(3):
    average = field3(z3[i] + R3[i] * ring).mean()
    h = 1e-3
    slope = (field3(z3[i] + (R3[i] + h) * ring)
             - field3(z3[i] + (R3[i] - h) * ring)) / (2 * h)
    assert abs(average - g3[i]) < 1e-10
    assert abs(slope.mean() * R3[i] - q3[i]) < 1e-6
q3_full = multipole_charges(z3, R3, g3, 12, 48)

# Length unit: harmless with neutrality, harmful without it.
q_shift, _ = charges(pair_logs(z3) - np.log(1000.0), R3, g3)
assert np.allclose(q_shift, q3, atol=1e-11)
G3 = pair_logs(z3) + np.diag(np.log(R3))
u_guess = edge_density(R3.mean())
drift_unit = [2 * np.pi * K * np.linalg.solve(G3 - np.log(s),
              g3 - u_guess).sum() for s in (1.0, 1000.0)]
assert abs(drift_unit[0] - drift_unit[1]) > 1e-6

# Two islands: exact two-circle conductance and size of the truncation.
R2 = np.array([3.0, 5.0])
g2 = edge_density(R2)


def exact_denominator(d):
    return np.arccosh((d**2 - (R2**2).sum()) / (2 * R2.prod()))


z2 = np.array([0, 12], dtype=complex)
exact_q = (g2[1] - g2[0]) / exact_denominator(12.0)
assert abs(multipole_charges(z2, R2, g2, 20, 64)[0] / exact_q - 1) < 1e-7
far_q, _ = charges(pair_logs(z2 * 10), R2, g2)
excess = (g2[1] - g2[0]) / far_q[0] - exact_denominator(120.0)
assert abs(excess * 120.0**2 / (R2**2).sum() - 1) < 0.01

# Two islands: lifetime from a single integral.
zp, Rp = np.array([0, 60], dtype=complex), np.array([6.0, 9.0])


def time_density(y):
    r1, r2 = np.sqrt(y), np.sqrt((Rp**2).sum() - y)
    drive = edge_density(r1) - edge_density(r2)
    return np.log(60.0**2 / (r1 * r2)) / (2 * K * drive)


life_quad = quad(time_density, R_CUT**2, Rp[0]**2)[0]
life_run = evolve(zp, Rp, 1)["times"][0]
assert abs(life_run / life_quad - 1) < 1e-5

# Random patch of separate islands.
rng = np.random.default_rng(7)
N, N_half, N_end = 30, 15, 10
R = np.clip(rng.normal(8.0, 2.0, N), 4.0, 12.0)
centres = []
while len(centres) < N:
    p = (PATCH - 25) * np.sqrt(rng.random()) * np.exp(2j * np.pi * rng.random())
    m = len(centres)
    if all(abs(p - c) > R[m] + R[j] + 24 for j, c in enumerate(centres)):
        centres.append(p)
z = np.array(centres)
A0 = np.pi * (R**2).sum()
q, u0 = charges(pair_logs(z), R, edge_density(R))

# Reflecting circle: radial slope of the density must vanish there.
rim = PATCH * ring


def wall_field(p, images):
    f = np.log(np.abs(p[:, None] - z)) @ q
    if images:
        f = f + np.log(np.abs(PATCH - p[:, None] * z.conj() / PATCH)) @ q
    return f


slopes = [np.abs(wall_field(rim * (1 + 1e-5), im)
                 - wall_field(rim * (1 - 1e-5), im)).max() for im in (0, 1)]
assert slopes[1] < 1e-4 * slopes[0]

# Capture weights of a vanished island against random walkers.
k0 = int(np.argmin(R))
rest = np.arange(N) != k0
w, _ = charges(pair_logs(z[rest]), R[rest], np.log(np.abs(z[rest] - z[k0])),
               total=1.0)
walk = hit_fractions(z[rest], R[rest], z[k0], rng)
walk_error = np.abs(w - walk).max()
assert walk_error < 0.03

# Main run and independent run in radii.
main = evolve(z, R, N_end)
area_error = np.abs(np.array(main["areas"]) / A0 - 1).max()
assert area_error < 1e-11 and main["gap"] > 0
drifts = []
for tol in (1e-3, 1e-7):
    other = evolve(z, R, N_end, rtol=tol, use_area=False)
    drifts.append(np.abs(np.array(other["areas"]) / A0 - 1).max())
assert drifts[1] < 0.05 * drifts[0]
time_mismatch = np.abs(np.array(other["times"]) / main["times"] - 1).max()
assert time_mismatch < 1e-4

t_half, alive_half, R_half = main["states"][N_half]
t_end, alive_end, R_end = main["states"][N_end]
assert neutral_top_eigenvalue(z, R) < 0
assert neutral_top_eigenvalue(z[alive_end], R_end) < 0
assert neutral_top_eigenvalue(np.array([0, 5 + 0j]), np.array([10., 10.])) > 0
assert R_end.sum() < R.sum()

# Crude stepping conserves area but not the radii.
alive_e, y_e = euler(z, R, t_half, 12)
euler_area = abs(np.pi * y_e.sum() / A0 - 1)
common, i_a, i_e = np.intersect1d(alive_half, alive_e, return_indices=True)
euler_error = np.sqrt(np.mean((R_half[i_a] - np.sqrt(y_e[i_e]))**2))
assert euler_area < 1e-11 and euler_error > 0.02


# Sizes of neglected effects.
def truncation(zz, RR):
    g = edge_density(RR)
    full = multipole_charges(zz, RR, g)
    mono, _ = charges(pair_logs(zz), RR, g)
    return np.linalg.norm(mono - full) / np.linalg.norm(full)


trunc0, trunc1 = truncation(z, R), truncation(z[alive_end], R_end)
assert trunc0 < 0.15


def half_change(**options):
    run = evolve(z, R, N_half, rtol=1e-7, **options)
    return 100 * (run["times"][-1] / t_half - 1)


dist = np.abs(z[:, None] - z) - R[:, None] - R
np.fill_diagonal(dist, np.inf)
mean_gap = dist.min(axis=1).mean()
terrace_atoms = coverage_eq * np.pi * PATCH**2 / atom_area * u0


def row(values, fmt="%.4f"):
    return " ".join(fmt % v for v in values)


print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"barrier {E_diff:.2f} eV, formation {E_form:.2f} eV")
print(f"step tension {tension:.2f} eV/nm, spacing {spacing:.3f} nm")
print(f"hop prefactor {hop_prefactor:.1e} 1/s")
print(f"atom area = {atom_area:.5f} nm^2")
print(f"adatom diffusivity D = {D:.3e} nm^2/s")
print(f"equilibrium adatom coverage = {coverage_eq:.3e}")
print(f"transport coefficient K = {K:.5f} nm^2/s")
print(f"capillary length Gamma = {Gamma:.4f} nm")
print("three islands: x (nm)", row(z3.real, "%.0f"), "R (nm)", row(R3, "%.0f"))
print("three islands: edge densities g", row(g3))
print("three islands: charges q", row(q3, "%.5f"), f"u0 = {u03:.5f}")
print("three islands: dA/dt (nm^2/s)", row(2 * np.pi * K * q3, "%.5f"))
print("three islands: q with multipoles", row(q3_full, "%.5f"))
print(f"no neutrality, guessed u0 = {u_guess:.5f}: total dA/dt")
print(f"  logs in nm {drift_unit[0]:.5f}, in um {drift_unit[1]:.5f} nm^2/s")
print(f"two islands R 6, 9 nm, d 60 nm: lifetime run {life_run:.2f} s")
print(f"  lifetime from integral {life_quad:.2f} s")
print(f"patch radius {PATCH:.0f} nm, islands {N}, cutoff {R_CUT:.1f} nm")
print(f"initial radii {R.min():.2f} to {R.max():.2f}, mean {R.mean():.2f} nm")
print(f"initial area {A0:.2f} nm^2, coverage {A0/np.pi/PATCH**2:.4f}")
print(f"largest shrinking island at start (monopole) {R[q < 0].max():.2f} nm")
print(f"smallest growing island at start {R[q > 0].min():.2f} nm")
print(f"first disappearance {main['times'][0]:.1f} s")
for count in (25, 20, 15, 10):
    t, _, r = main["states"][count]
    print(f"{count} left: t = {t:.1f} s, mean R = {r.mean():.3f} nm, "
          f"area = {np.pi*(r**2).sum():.2f} nm^2")
print(f"time to {N_end} islands = {t_end/3600:.3f} h")
print(f"perimeter start {2*np.pi*R.sum():.1f}, "
      f"end {2*np.pi*R_end.sum():.1f} nm")
print(f"largest relative area error, main run {area_error:.1e}")
print(f"remnant area handed over / total = {100*main['removed']/A0:.3f} %")
print(f"area drift stepping in R: tol 1e-3 {drifts[0]:.1e}, "
      f"tol 1e-7 {drifts[1]:.1e}")
print(f"largest relative time mismatch, R versus area {time_mismatch:.1e}")
print(f"12 Euler steps to {N_half} left: area error {euler_area:.1e}")
print(f"  rms radius error {euler_error:.3f} nm, islands left {len(alive_e)}")
print(f"capture weights: largest {w.max():.4f}, smallest {w.min():.4f}")
print(f"  largest difference from walkers {walk_error:.4f}")
print(f"multipole effect on rates: start {100*trunc0:.2f} %, "
      f"end {100*trunc1:.2f} %")
print(f"changes of the time to {N_half} islands:")
print(f"  reflecting patch edge {half_change(wall=PATCH):+.2f} %")
print(f"  attachment length {spacing} nm {half_change(attach=spacing):+.2f} %")
print(f"  linear Gibbs-Thomson {half_change(linear=True):+.2f} %")
print(f"  cutoff 0.7 nm {half_change(cut=0.7):+.3f} %")
print(f"terrace relaxation time PATCH^2/D = {PATCH**2/D:.2e} s")
print(f"mean number of adatoms on the patch = {terrace_atoms:.2e}")
print(f"time factor for 0.05 eV energy error = {np.exp(0.05/kT):.2f}")
print(f"smallest edge gap in run {main['gap']:.2f} nm")
print(f"mean nearest gap at start {mean_gap:.2f} nm")
print(f"island diffusivity for rms relative shift = mean gap at t({N_half} left) = "
      f"{mean_gap**2/(8*t_half):.2e} nm^2/s")
print("success")
```

Output:

```
temperature 300 K, kT = 0.02585 eV
barrier 0.10 eV, formation 0.65 eV
step tension 0.75 eV/nm, spacing 0.289 nm
hop prefactor 1.0e+13 1/s
atom area = 0.07233 nm^2
adatom diffusivity D = 4.363e+09 nm^2/s
equilibrium adatom coverage = 1.204e-11
transport coefficient K = 0.05252 nm^2/s
capillary length Gamma = 2.0984 nm
three islands: x (nm) 0 40 100 R (nm) 6 8 10
three islands: edge densities g 1.4187 1.2999 1.2335
three islands: charges q -0.04325 0.01332 0.02994 u0 = 1.30921
three islands: dA/dt (nm^2/s) -0.01427 0.00439 0.00988
three islands: q with multipoles -0.04440 0.01367 0.03073
no neutrality, guessed u0 = 1.29992: total dA/dt
  logs in nm 0.00088, in um -0.00089 nm^2/s
two islands R 6, 9 nm, d 60 nm: lifetime run 4042.94 s
  lifetime from integral 4042.94 s
patch radius 200 nm, islands 30, cutoff 1.0 nm
initial radii 4.00 to 10.68, mean 7.21 nm
initial area 5125.15 nm^2, coverage 0.0408
largest shrinking island at start (monopole) 7.90 nm
smallest growing island at start 6.14 nm
first disappearance 619.1 s
25 left: t = 2183.8 s, mean R = 7.915 nm, area = 5125.15 nm^2
20 left: t = 9569.6 s, mean R = 8.695 nm, area = 5125.15 nm^2
15 left: t = 14534.7 s, mean R = 10.134 nm, area = 5125.15 nm^2
10 left: t = 30802.2 s, mean R = 12.453 nm, area = 5125.15 nm^2
time to 10 islands = 8.556 h
perimeter start 1358.4, end 782.4 nm
largest relative area error, main run 4.4e-16
remnant area handed over / total = 1.226 %
area drift stepping in R: tol 1e-3 2.4e-03, tol 1e-7 1.1e-07
largest relative time mismatch, R versus area 4.8e-07
12 Euler steps to 15 left: area error 0.0e+00
  rms radius error 0.316 nm, islands left 16
capture weights: largest 0.3758, smallest -0.0000
  largest difference from walkers 0.0099
multipole effect on rates: start 2.45 %, end 1.52 %
changes of the time to 15 islands:
  reflecting patch edge +11.38 %
  attachment length 0.289 nm +1.78 %
  linear Gibbs-Thomson +32.10 %
  cutoff 0.7 nm +0.014 %
terrace relaxation time PATCH^2/D = 9.17e-06 s
mean number of adatoms on the patch = 2.77e-05
time factor for 0.05 eV energy error = 6.92
smallest edge gap in run 24.36 nm
mean nearest gap at start 32.38 nm
island diffusivity for rms relative shift = mean gap at t(15 left) = 9.02e-03 nm^2/s
success
```
